# Pressure for Maximum Townsend Avalanche Gain at Fixed Voltage and Gap: a numerical check

```python
# Result under test: for alpha = A p exp(-B p/E), at fixed voltage V and gap d,
# the avalanche gain G = exp(alpha d) is largest at E/p = B, with ln G = A V/(e B).
# alpha: ionizations per electron per cm; p: pressure in Torr; E = V/d in V/cm;
# A in 1/(cm Torr); B in V/(cm Torr); gamma: electrons released at the cathode per ion.
# The nitrogen parameters are rough typical values, not precise data.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

A, B = 12.0, 340.0
voltage, gap = 250.0, 0.5
gamma = 0.01
temperature, hot_temperature = 300.0, 400.0
fit_low, fit_high = 100.0, 600.0
ionization_volts = 15.6
cross_section_cm2 = 1.0e-15
ion_speed_cm_s = 1.0e5
seed_current_A_cm2 = 1.0e-9
field = voltage / gap


def townsend(p, E):
    return A * p * np.exp(-B * p / E)


def log_gain(p, V=voltage, d=gap, start=0.0, law=townsend):
    """Integrate dN/dx = alpha N across the gap, from x = start."""
    rate = law(p, V / d)
    sol = solve_ivp(lambda x, n: rate * n, (start, d), [1.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return np.log(sol.y[0, -1])


def best_pressure(objective, low, high):
    """Pressure at which the objective is largest, searched in ln p."""
    res = minimize_scalar(lambda s: -objective(np.exp(s)),
                          bounds=(np.log(low), np.log(high)),
                          method="bounded", options={"xatol": 1e-7})
    assert res.success
    return np.exp(res.x)


# Derived formulas
p_best = voltage / (B * gap)
L_best = A * voltage / (np.e * B)
G_best = np.exp(L_best)

# Optimum and gain from the integrated avalanche, for several voltages and gaps
for V, d in [(voltage, gap), (voltage, 2 * gap), (150.0, 0.2)]:
    guess = V / d / B
    found = best_pressure(lambda p: log_gain(p, V, d), guess / 20, guess * 15)
    assert abs(V / d / found / B - 1) < 1e-3
    assert abs(log_gain(found, V, d) / (A * V / (np.e * B)) - 1) < 1e-6
p_numeric = best_pressure(log_gain, p_best / 20, p_best * 15)

# Symbolic stationary point, its uniqueness and second derivative
ps, Es, As, Bs = sp.symbols("p E A B", positive=True)
alpha_s = As * ps * sp.exp(-Bs * ps / Es)
roots = sp.solve(sp.diff(alpha_s, ps), ps)
assert len(roots) == 1 and sp.simplify(roots[0] - Es / Bs) == 0
second = sp.diff(alpha_s, ps, 2).subs(ps, roots[0])
assert sp.simplify(second + As * Bs * sp.exp(-1) / Es) == 0

# Universal shape and curvature about the optimum
for u in (0.5, 2.0, 4.0):
    assert abs(log_gain(u * p_best) / (L_best * u * np.exp(1 - u)) - 1) < 1e-6
h = 0.02
curvature = (log_gain(p_best * np.exp(h)) - 2 * log_gain(p_best)
             + log_gain(p_best * np.exp(-h))) / h**2
assert abs(curvature / (-L_best) - 1) < 1e-2

# Free-path picture: ionize when a random free path exceeds threshold/E
rng = np.random.default_rng(7)
threshold_volts = B / A
sampled = {}
for u in (0.5, 1.0, 2.0):
    p = u * p_best
    paths = rng.exponential(1 / (A * p), 1_000_000)
    sampled[u] = np.count_nonzero(paths * field > threshold_volts) / paths.sum()
    # Sampling error is about 0.3 percent or less
    assert abs(sampled[u] / townsend(p, field) - 1) < 0.015
assert sampled[1.0] > sampled[0.5] and sampled[1.0] > sampled[2.0]


def total_gain(G, g):
    return G / (1 - g * (G - 1))


# Feedback: follow generations of cathode electrons explicitly
electrons, collected = 1.0, 0.0
for generation in range(200):
    collected += electrons * G_best
    electrons *= gamma * (G_best - 1)
M_best = total_gain(G_best, gamma)
assert abs(collected / M_best - 1) < 1e-10
p_feedback = best_pressure(
    lambda p: np.log(total_gain(np.exp(log_gain(p)), gamma)),
    0.3 * p_best, 3 * p_best)
assert abs(p_feedback / p_best - 1) < 1e-3


# Paschen minimum from the breakdown condition, solved at each p d
def breakdown_voltage(pd):
    return brentq(lambda V: gamma * np.expm1(A * pd * np.exp(-B * pd / V)) - 1,
                  10.0, 1e5, maxiter=500)


pd_min = best_pressure(lambda pd: -breakdown_voltage(pd), 0.5, 4.0)
V_min = breakdown_voltage(pd_min)
V_min_formula = np.e * B / A * np.log(1 + 1 / gamma)
assert abs(V_min / V_min_formula - 1) < 1e-6
assert abs(V_min / pd_min / B - 1) < 1e-3
assert voltage < V_min

# A different ionization law has a different optimum
C = np.sqrt(B)
p_other = best_pressure(
    lambda p: log_gain(p, law=lambda q, E: A * q * np.exp(-C * np.sqrt(q / E))),
    p_best / 5, p_best * 20)
other_ratio = field / p_other / B
assert abs(other_ratio / (C**2 / 4 / B) - 1) < 1e-3

# Neglected effects: start-up distance, with constant or pressure-dependent delay
delay_cm = ionization_volts / field
p_delay = best_pressure(lambda p: log_gain(p, start=delay_cm),
                        p_best / 5, p_best * 5)
assert abs(p_delay / p_best - 1) < 1e-3
G_delay = np.exp(log_gain(p_best, start=delay_cm))
p_delay_trial = best_pressure(
    lambda p: log_gain(p, start=delay_cm * p / p_best), p_best / 5, p_best * 5)

# Trial cathode yield varying as the square root of E/p
p_gamma_trial = best_pressure(
    lambda p: np.log(total_gain(np.exp(log_gain(p)),
                                gamma * np.sqrt(field / p / B))),
    0.3 * p_best, 3 * p_best)

# Kinetic free path, space charge and gas heating
density_cm3 = p_best * const.torr / (const.k * temperature) * 1e-6
free_path = 1 / (density_cm3 * cross_section_cm2)
current = seed_current_A_cm2 * M_best
distortion_V_m = (current * 1e4) * (gap * 1e-2) / (
    const.epsilon_0 * ion_speed_cm_s * 1e-2)
distortion = distortion_V_m / (field * 100)
p_hot = density_cm3 * 1e6 * const.k * hot_temperature / const.torr
assert fit_low < field / p_best < fit_high
assert distortion < 0.05

print(f"A (rough, nitrogen) = {A:.0f} 1/(cm Torr)")
print(f"B (rough, nitrogen) = {B:.0f} V/(cm Torr)")
print(f"voltage = {voltage:.0f} V")
print(f"gap = {gap:.1f} cm")
print(f"gas temperature = {temperature:.0f} K")
print(f"field = {field:.0f} V/cm")
print(f"best pressure, formula = {p_best:.4f} Torr")
print(f"best pressure, numerical = {p_numeric:.4f} Torr")
print(f"best pressure, converted = {p_best * const.torr:.1f} Pa")
print(f"alpha at best pressure = {townsend(p_best, field):.3f} 1/cm")
print(f"ln G at best pressure = {L_best:.4f}")
print(f"gain G at best pressure = {G_best:.2f}")
print(f"gain at half best pressure = {np.exp(log_gain(p_best/2)):.2f}")
print(f"gain at double best pressure = {np.exp(log_gain(2*p_best)):.2f}")
print(f"curvature of ln G in ln p = {curvature:.3f}")
print(f"rough fit range of E/p = {fit_low:.0f} to {fit_high:.0f} V/(cm Torr)")
print(f"fit range in p = {field/fit_high:.2f} to {field/fit_low:.2f} Torr")
print(f"free-path threshold B/A = {threshold_volts:.2f} V")
print(f"model free path 1/(A p) = {1/(A*p_best):.4f} cm")
for u in (0.5, 1.0, 2.0):
    print(f"sampled alpha at {u:.1f} p_best = {sampled[u]:.2f} 1/cm")
print(f"cathode yield gamma (rough) = {gamma:.2f}")
print(f"feedback gamma(G-1) = {gamma*(G_best-1):.3f}")
print(f"total gain with feedback = {M_best:.2f}")
print(f"Paschen minimum voltage = {V_min:.1f} V")
print(f"p d at Paschen minimum = {pd_min:.3f} Torr cm")
print(f"E/p at Paschen minimum = {V_min/pd_min:.1f} V/(cm Torr)")
print(f"square-root law, optimum (E/p)/B = {other_ratio:.3f}")
print(f"ionization potential (rough) = {ionization_volts:.1f} V")
print(f"start-up distance = {delay_cm:.4f} cm")
print(f"start-up distance / gap = {100*delay_cm/gap:.1f} %")
print(f"gain with constant delay = {G_delay:.2f}")
print(f"best p, constant delay = {p_delay:.3f} Torr")
print(f"best p, delay voltage ~ p = {p_delay_trial:.3f} Torr")
print(f"shift, delay voltage ~ p = {100*(p_delay_trial/p_best-1):.1f} %")
print(f"best p, gamma ~ sqrt(E/p) = {p_gamma_trial:.3f} Torr")
print(f"shift, gamma ~ sqrt(E/p) = {100*(p_gamma_trial/p_best-1):.1f} %")
print(f"cross section (rough) = {cross_section_cm2:.1e} cm2")
print(f"gas density at best p = {density_cm3:.3e} 1/cm3")
print(f"kinetic free path = {free_path:.4f} cm")
print(f"kinetic free path / gap = {100*free_path/gap:.1f} %")
print(f"voltage gained per kinetic free path = {field*free_path:.1f} V")
print(f"seed current density = {seed_current_A_cm2*1e9:.1f} nA/cm2")
print(f"ion speed (rough) = {ion_speed_cm_s:.1e} cm/s")
print(f"collected current density = {current*1e9:.1f} nA/cm2")
print(f"space-charge field / applied field = {100*distortion:.2f} %")
print(f"hot gas temperature = {hot_temperature:.0f} K")
print(f"best pressure in hot gas = {p_hot:.3f} Torr")
print("done: every assertion held")
```

It prints:

```
A (rough, nitrogen) = 12 1/(cm Torr)
B (rough, nitrogen) = 340 V/(cm Torr)
voltage = 250 V
gap = 0.5 cm
gas temperature = 300 K
field = 500 V/cm
best pressure, formula = 1.4706 Torr
best pressure, numerical = 1.4706 Torr
best pressure, converted = 196.1 Pa
alpha at best pressure = 6.492 1/cm
ln G at best pressure = 3.2460
gain G at best pressure = 25.69
gain at half best pressure = 14.52
gain at double best pressure = 10.89
curvature of ln G in ln p = -3.246
rough fit range of E/p = 100 to 600 V/(cm Torr)
fit range in p = 0.83 to 5.00 Torr
free-path threshold B/A = 28.33 V
model free path 1/(A p) = 0.0567 cm
sampled alpha at 0.5 p_best = 5.35 1/cm
sampled alpha at 1.0 p_best = 6.49 1/cm
sampled alpha at 2.0 p_best = 4.78 1/cm
cathode yield gamma (rough) = 0.01
feedback gamma(G-1) = 0.247
total gain with feedback = 34.11
Paschen minimum voltage = 355.4 V
p d at Paschen minimum = 1.045 Torr cm
E/p at Paschen minimum = 340.0 V/(cm Torr)
square-root law, optimum (E/p)/B = 0.250
ionization potential (rough) = 15.6 V
start-up distance = 0.0312 cm
start-up distance / gap = 6.2 %
gain with constant delay = 20.98
best p, constant delay = 1.471 Torr
best p, delay voltage ~ p = 1.379 Torr
shift, delay voltage ~ p = -6.2 %
best p, gamma ~ sqrt(E/p) = 1.414 Torr
shift, gamma ~ sqrt(E/p) = -3.8 %
cross section (rough) = 1.0e-15 cm2
gas density at best p = 4.734e+16 1/cm3
kinetic free path = 0.0211 cm
kinetic free path / gap = 4.2 %
voltage gained per kinetic free path = 10.6 V
seed current density = 1.0 nA/cm2
ion speed (rough) = 1.0e+05 cm/s
collected current density = 34.1 nA/cm2
space-charge field / applied field = 0.39 %
hot gas temperature = 400 K
best pressure in hot gas = 1.961 Torr
done: every assertion held
```
